# Ripple growth on a circular island without line tension: two derivations: test program

```python
"""Result under test: a circular island of radius R growing at speed V in a
quasi-static Laplacian adatom field, without line tension, amplifies an edge
ripple delta*cos(m*theta) at the logarithmic rate (m - 1)*V/R.
Symbols: c adatom density minus its edge value, D diffusion coefficient,
Omega area per island atom, L radius of a circle of fixed density,
F deposition flux. Numerical tests use units with Omega = D = 1.
The field is built from logarithmic point sources, so the solver does not use
the separated solutions r**(-m)*cos(m*theta) of the analytical derivation.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants

N_POINTS, N_SOURCES = 128, 64
theta = 2 * np.pi * np.arange(N_POINTS) / N_POINTS
source_angle = 2 * np.pi * np.arange(N_SOURCES) / N_SOURCES


def edge_velocity(rho, slope, outer=None, deposition=0.0):
    """Rate of change of rho at fixed angle; slope = d rho / d theta.

    outer=None: open plane, harmonic part of c grows as ln(r) (unit strength).
    outer=L: c = 1 on the circle r = L. In both cases c = 0 on the edge.
    """
    edge = rho * np.exp(1j * theta)
    sources = 0.6 * rho.mean() * np.exp(1j * source_angle)
    edge_value = deposition * rho**2 / 4
    if outer is not None:
        sources = np.append(sources, 1.6 * outer * np.exp(1j * source_angle))

    def potential_rows(points):
        logs = np.log(np.abs(points[:, None] - sources[None, :]))
        return np.hstack([logs, np.ones((len(points), 1))])

    if outer is None:
        strength_row = np.append(np.ones(len(sources)), 0.0)
        matrix = np.vstack([potential_rows(edge), strength_row])
        target = np.append(edge_value, 1.0)
    else:
        ring = outer * np.exp(1j * theta)
        matrix = np.vstack([potential_rows(edge), potential_rows(ring)])
        ring_value = np.full(N_POINTS, 1 + deposition * outer**2 / 4)
        target = np.append(edge_value, ring_value)
    solution = np.linalg.lstsq(matrix, target, rcond=None)[0]
    assert np.max(np.abs(matrix @ solution - target)) < 1e-6
    direction = np.exp(1j * theta) * (1 - 1j * slope / rho)
    gradient = np.real(direction[:, None] / (edge[:, None] - sources))
    return gradient @ solution[:-1] - deposition * rho / 2


def measured_rate(m, outer=None, deposition=0.0, delta=1e-3):
    """Logarithmic ripple rate and mean edge speed for R = 1."""
    rho = 1 + delta * np.cos(m * theta)
    slope = -m * delta * np.sin(m * theta)
    velocity = edge_velocity(rho, slope, outer, deposition)
    rate = 2 * np.mean(velocity * np.cos(m * theta)) / delta
    return rate, velocity.mean()


def finite_factor(m, ratio):
    """Rate in units of V/R for fixed density at L, ratio = R/L."""
    q = ratio ** (2 * m)
    return m * (1 + q) / (1 - q) - 1


# Open plane: the main result
open_factors = {}
for m in range(1, 7):
    rate, speed = measured_rate(m)
    open_factors[m] = rate / speed
    assert abs(open_factors[m] - (m - 1)) < 2e-3

# Fixed density on a nearby circle, where the correction is large
ring_factors = {}
for m in range(1, 5):
    rate, speed = measured_rate(m, outer=2.0)
    ring_factors[m] = rate / speed
    assert abs(ring_factors[m] - finite_factor(m, 0.5)) < 2e-3

# Speed of an unperturbed circle fed from r = L
for outer in (2.0, 10.0):
    circle_speed = edge_velocity(np.ones(N_POINTS), np.zeros(N_POINTS), outer)
    assert np.max(np.abs(circle_speed - 1 / np.log(outer))) < 1e-5

# Uniform deposition around the island lowers every rate by Omega*F
for m in range(1, 6):
    rate, speed = measured_rate(m, deposition=0.3)
    assert abs(rate - ((m - 1) * speed - 0.3)) < 2e-3


def grow(m, delta, total_time=1.5, steps=30):
    """Evolve the edge; returns radius ratio and amplitude ratio."""
    orders = m * np.arange(4)
    cosines = np.cos(np.outer(theta, orders))
    sines = np.sin(np.outer(theta, orders))
    weights = np.array([1.0, 2.0, 2.0, 2.0]) / N_POINTS

    def derivative(coefficients):
        rho = cosines @ coefficients
        slope = -sines @ (orders * coefficients)
        return weights * (cosines.T @ edge_velocity(rho, slope))

    state = np.array([1.0, delta, 0.0, 0.0])
    h = total_time / steps
    for _ in range(steps):
        k1 = derivative(state)
        k2 = derivative(state + h * k1 / 2)
        k3 = derivative(state + h * k2 / 2)
        k4 = derivative(state + h * k3)
        state = state + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return state[0], state[1] / delta


evolution = {}
for m in (2, 3, 5):
    evolution[m] = grow(m, 1e-4)
    radius_ratio, amplitude_ratio = evolution[m]
    assert abs(radius_ratio - 2) < 1e-3
    assert abs(amplitude_ratio / radius_ratio ** (m - 1) - 1) < 3e-3

# Full diffusion equation: disc with R**2 = 4*s*D*t, arbitrary s
r, t, D, s = sp.symbols("r t D s", positive=True)
gaussian = sp.exp(-r**2 / (4 * D * t))
base_gradient = gaussian / r
base_residual = sp.diff(base_gradient, t) - D * sp.diff(
    sp.diff(r * base_gradient, r) / r, r)
assert sp.simplify(base_residual) == 0
R_t = 2 * sp.sqrt(s * D * t)
V_t = sp.diff(R_t, t)
edge_gradient = base_gradient.subs(r, R_t)
assert sp.simplify(sp.diff(V_t / edge_gradient, t)) == 0
for m in range(1, 7):
    mode = r**(-m) * t**(m - 1) * gaussian
    laplacian = sp.diff(r * sp.diff(mode, r), r) / r - m**2 * mode / r**2
    assert sp.simplify((sp.diff(mode, t) - D * laplacian) / mode) == 0
    ripple = sp.simplify(-mode.subs(r, R_t) / edge_gradient)
    flux_change = (sp.diff(base_gradient, r).subs(r, R_t) * ripple
                   + sp.diff(mode, r).subs(r, R_t))
    flux_rate = V_t / edge_gradient * flux_change / ripple
    actual_rate = sp.diff(ripple, t) / ripple
    assert sp.simplify(flux_rate - actual_rate) == 0
    assert sp.simplify(flux_rate - (m - 1) * V_t / R_t) == 0

# Worked example with round model parameters
radius, outer_radius = 100.0, 1000.0      # angstrom
atom_area, diffusion = 10.0, 1.0e6        # angstrom^2, angstrom^2/s
excess_coverage, ripple_start = 1.0e-3, 1.0   # Omega*Delta c, angstrom
speed = diffusion * excess_coverage / (
    radius * np.log(outer_radius / radius))
base_rate = speed / radius
atomic_time = physical_constants["atomic unit of time"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10

print("Solver tests, rate in units of V/R")
for m in range(1, 7):
    print(f"open plane, m={m}: {open_factors[m]:.4f} (dimensionless)")
for m in range(1, 5):
    print(f"L=2R, m={m}: solver {ring_factors[m]:.4f}, "
          f"formula {finite_factor(m, 0.5):.4f} (dimensionless)")
for m, (size, gain) in evolution.items():
    print(f"time evolution, m={m}: radius x {size:.4f}, "
          f"amplitude x {gain:.4f}")
print("Worked example")
print(f"island radius R = {radius:.0f} angstrom")
print(f"supply radius L = {outer_radius:.0f} angstrom")
print(f"area per atom Omega = {atom_area:.0f} angstrom^2")
print(f"diffusion coefficient D = {diffusion:.1e} angstrom^2/s")
print(f"excess coverage Omega*Delta c = {excess_coverage:.1e}")
print(f"excess density Delta c = {excess_coverage / atom_area:.1e} "
      "angstrom^-2")
print(f"ln(L/R) = {np.log(outer_radius / radius):.4f}")
print(f"edge speed V = {speed:.4f} angstrom/s")
print(f"edge speed V = {speed / bohr * atomic_time:.4e} atomic units")
print(f"V/R = {base_rate:.5f} 1/s")
print(f"R/V = {1 / base_rate:.2f} s")
print(f"Peclet number V*R/D = {speed * radius / diffusion:.3e}")
print(f"supply-field time L^2/D = {outer_radius**2 / diffusion:.2f} s")
for m in (1, 2, 3, 4, 6):
    corrected = finite_factor(m, radius / outer_radius) * base_rate
    print(f"m={m}: rate {(m - 1) * base_rate:.5f} 1/s, "
          f"with finite L {corrected:.5f} 1/s")
print(f"m=3 rate = {2 * base_rate * atomic_time:.4e} atomic units")
print(f"initial ripple = {ripple_start:.1f} angstrom, "
      f"relative {100 * ripple_start / radius:.2f} percent")
# Linear law only: the smooth m=6 edge breaks down near R = 150 angstrom
final_radius = 2 * radius
for m in (1, 2, 3, 4, 6):
    final = ripple_start * (final_radius / radius) ** (m - 1)
    print(f"linear extrapolation to R={final_radius:.0f} angstrom, m={m}: ripple {final:.1f} "
          f"angstrom, relative {100 * final / final_radius:.2f} percent")
print("verified")
```

Running it gives:

```
Solver tests, rate in units of V/R
open plane, m=1: -0.0000 (dimensionless)
open plane, m=2: 1.0000 (dimensionless)
open plane, m=3: 2.0000 (dimensionless)
open plane, m=4: 3.0000 (dimensionless)
open plane, m=5: 4.0000 (dimensionless)
open plane, m=6: 5.0000 (dimensionless)
L=2R, m=1: solver 0.6667, formula 0.6667 (dimensionless)
L=2R, m=2: solver 1.2667, formula 1.2667 (dimensionless)
L=2R, m=3: solver 2.0952, formula 2.0952 (dimensionless)
L=2R, m=4: solver 3.0314, formula 3.0314 (dimensionless)
time evolution, m=2: radius x 2.0000, amplitude x 2.0000
time evolution, m=3: radius x 2.0000, amplitude x 4.0000
time evolution, m=5: radius x 2.0000, amplitude x 15.9997
Worked example
island radius R = 100 angstrom
supply radius L = 1000 angstrom
area per atom Omega = 10 angstrom^2
diffusion coefficient D = 1.0e+06 angstrom^2/s
excess coverage Omega*Delta c = 1.0e-03
excess density Delta c = 1.0e-04 angstrom^-2
ln(L/R) = 2.3026
edge speed V = 4.3429 angstrom/s
edge speed V = 1.9852e-16 atomic units
V/R = 0.04343 1/s
R/V = 23.03 s
Peclet number V*R/D = 4.343e-04
supply-field time L^2/D = 1.00 s
m=1: rate 0.00000 1/s, with finite L 0.00088 1/s
m=2: rate 0.04343 1/s, with finite L 0.04345 1/s
m=3: rate 0.08686 1/s, with finite L 0.08686 1/s
m=4: rate 0.13029 1/s, with finite L 0.13029 1/s
m=6: rate 0.21715 1/s, with finite L 0.21715 1/s
m=3 rate = 2.1010e-18 atomic units
initial ripple = 1.0 angstrom, relative 1.00 percent
linear extrapolation to R=200 angstrom, m=1: ripple 1.0 angstrom, relative 0.50 percent
linear extrapolation to R=200 angstrom, m=2: ripple 2.0 angstrom, relative 1.00 percent
linear extrapolation to R=200 angstrom, m=3: ripple 4.0 angstrom, relative 2.00 percent
linear extrapolation to R=200 angstrom, m=4: ripple 8.0 angstrom, relative 4.00 percent
linear extrapolation to R=200 angstrom, m=6: ripple 32.0 angstrom, relative 16.00 percent
verified
```
